\section*{Variational donor binding in an anisotropic silicon valley}

\section{The equation for the envelope}

\textit{Q.} A donor electron in silicon moves through a crystal full of atoms. Why may I treat it as a hydrogen problem at all?

\textit{A.} Because a slowly varying potential mixes only nearby Bloch states. Take one conduction valley, with its minimum at $\mathbf k_0$ on the $z$ axis, and measure energy from that minimum. Let $\Omega$ be the crystal volume and write the state as
\begin{equation}
\psi=\sum_{\mathbf k}c(\mathbf k)\,\phi_{\mathbf k_0+\mathbf k},\qquad
\phi_{\mathbf K}=\Omega^{-1/2}e^{i\mathbf K\cdot\mathbf r}u_{\mathbf K}(\mathbf r),
\end{equation}
where the cell average of $|u_{\mathbf K}|^2$ is one. The crystal Hamiltonian multiplies each $\phi$ by its band energy. The donor potential energy $U$ has matrix elements
\begin{equation}
U_{\mathbf k\mathbf k'}=\frac1\Omega\int e^{-i(\mathbf k-\mathbf k')\cdot\mathbf r}\,
u^*_{\mathbf k_0+\mathbf k}u_{\mathbf k_0+\mathbf k'}\,U\,d^3r .
\end{equation}
The product $u^*u$ is lattice periodic, so it is a sum of terms $C_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$ over reciprocal-lattice vectors. The term $\mathbf G$ needs the Fourier component of $U$ at $\mathbf k-\mathbf k'-\mathbf G$. If $U$ is slow, this is negligible unless $\mathbf G=0$. For small $\mathbf k,\mathbf k'$ the factor $C_0$ is close to one within the band, and close to zero between different bands by orthogonality.

What remains is
\begin{equation}
E(\mathbf k_0+\mathbf k)c(\mathbf k)+\sum_{\mathbf k'}\tilde U(\mathbf k-\mathbf k')c(\mathbf k')=E\,c(\mathbf k),
\end{equation}
with $\tilde U(\mathbf q)=\Omega^{-1}\int e^{-i\mathbf q\cdot\mathbf r}U\,d^3r$. Define the envelope $F=\Omega^{-1/2}\sum_{\mathbf k}c(\mathbf k)e^{i\mathbf k\cdot\mathbf r}$. Multiplication by $\mathbf k$ becomes $-i\nabla$, and the sum over $\mathbf k'$ becomes the product $UF$. With the quadratic band energy $\hbar^2(k_x^2+k_y^2)/2m_t+\hbar^2k_z^2/2m_l$ and static screening,
\begin{equation}
\left[-\frac{\hbar^2}{2m_t}(\partial_x^2+\partial_y^2)-\frac{\hbar^2}{2m_l}\partial_z^2
-\frac{e^2}{4\pi\varepsilon_0\varepsilon r}\right]F=EF. \label{eq:env}
\end{equation}
Here $m_t<m_l$. The donor is isolated, in bulk, without field or strain.

\textit{Q.} Silicon has six such valleys. You have quietly thrown away five.

\textit{A.} A slow potential cannot supply the large wavevector that connects two valleys. The same equation then holds in each valley, with $z$ taken along that valley's own axis, and the level is repeated six times, apart from spin.

This can be tested on a chain of 801 sites with first- and second-neighbour hopping both equal to 1, whose band has two minima. Let $c$ be half the band curvature at a minimum. In the well $-(6c/w^2)\,\mathrm{sech}^2(n/w)$ the envelope equation has the solution $\mathrm{sech}^2(n/w)$ with binding $4c/w^2$. For $w=20$ sites, diagonalizing the chain reproduces this binding to 0.05\%, and the two lowest levels are equal in double precision. In a narrow well of depth 1 and width one site, they split by 0.57 of the deeper binding. In these two examples the slow potential leaves the valleys separate and the sharp one couples them. A Coulomb potential is slow at large distance but sharp at its centre, so a correction from the centre must be estimated below.

\section{Units and trial function}

\textit{Q.} With two masses, which one sets the Bohr radius?

\textit{A.} Either may be used as a unit. I choose the transverse mass and define
\begin{equation}
a^*=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{m_te^2}=\varepsilon\frac{m_0}{m_t}a_0,\qquad
R^*=\frac{\hbar^2}{2m_ta^{*2}}=\frac{m_t}{m_0}\frac{\mathrm{Ry}}{\varepsilon^2}.
\end{equation}
The first definition gives $e^2/(4\pi\varepsilon_0\varepsilon a^*)=\hbar^2/(m_ta^{*2})=2R^*$. Measuring lengths in $a^*$ and energies in $R^*$ therefore turns Eq.~\eqref{eq:env} into
\begin{equation}
H=-(\partial_x^2+\partial_y^2)-\gamma\,\partial_z^2-\frac2r,\qquad \gamma=\frac{m_t}{m_l}.
\end{equation}

\textit{Q.} Why not rescale $z$ to make the kinetic energy isotropic, and use the hydrogen solution?

\textit{A.} That would make the Coulomb term anisotropic. The equation does not become hydrogen's, so I use a variational function:
\begin{equation}
F=\frac{e^{-s}}{\sqrt{\pi\alpha^2\beta}},\qquad
s=\sqrt{\frac{x^2+y^2}{\alpha^2}+\frac{z^2}{\beta^2}} .
\end{equation}
The physical radii are $a=\alpha a^*$ and $b=\beta a^*$. The heavy mass makes confinement along $z$ cheap, which suggests $\beta<\alpha$. At equal masses the function includes the hydrogen ground state.

For the norm, put $x=\alpha X$, $y=\alpha Y$, $z=\beta Z$, so that $s$ is the radius in the new coordinates. The Jacobian is $\alpha^2\beta$, and
\begin{equation}
\int e^{-2s}d^3r=\alpha^2\beta\,4\pi\int_0^\infty s^2e^{-2s}ds
=\alpha^2\beta\,4\pi\cdot\frac{2}{2^3}=\pi\alpha^2\beta .
\end{equation}

\section{The two energies}

\textit{Q.} The function has a kink at the origin. Are its second derivatives safe?

\textit{A.} Integrate by parts and use squared first derivatives. The surface term on a small sphere around the origin vanishes with its area, because the gradient stays bounded. Since $\partial_Xe^{-s}=-(X/s)e^{-s}$,
\begin{equation}
\int(\partial_xF)^2d^3r=\frac1{\alpha^2}\,\frac1\pi\int\frac{X^2}{s^2}e^{-2s}d^3X=\frac1{3\alpha^2}.
\end{equation}
The last step holds because $X^2/s^2$ averages to $1/3$ over directions and $\int e^{-2s}d^3X=\pi$. The $y$ term is equal, and the $z$ term has $\beta$ in place of $\alpha$. Hence
\begin{equation}
T=\frac{2}{3\alpha^2}+\frac{\gamma}{3\beta^2}.
\end{equation}

\textit{Q.} And the potential energy? The distance $r$ is not a function of $s$.

\textit{A.} It is $s$ times a function of direction. With $u=Z/s$,
\begin{equation}
r=s\sqrt{\alpha^2(1-u^2)+\beta^2u^2}.
\end{equation}
The azimuthal integral gives $2\pi$, the radial one gives $\int_0^\infty s\,e^{-2s}ds=1/4$, and the integrand is even in $u$. Thus
\begin{equation}
\left\langle\frac1r\right\rangle=\frac1\pi\,2\pi\cdot\frac14\cdot2\int_0^1\!\frac{du}{\sqrt{\alpha^2-(\alpha^2-\beta^2)u^2}}
=\frac1\alpha\int_0^1\!\frac{du}{\sqrt{1-(1-q^2)u^2}},
\end{equation}
where $q=\beta/\alpha=b/a$. Substituting $\sin\theta=\sqrt{1-q^2}\,u$ makes the integrand constant:
\begin{equation}
\left\langle\frac1r\right\rangle=\frac{\Phi(q)}\alpha,\qquad
\Phi(q)=\frac{\arcsin\sqrt{1-q^2}}{\sqrt{1-q^2}}=\frac{\arccos q}{\sqrt{1-q^2}}.
\end{equation}
This applies for $0<q<1$. If $q=\cos\theta$, then $\Phi=\theta/\sin\theta$, so $\Phi(1)=1$. The potential energy is $V=-2\Phi/\alpha$.

\section{The minimum}

\textit{Q.} You now have two parameters. Must the whole problem go to a computer?

\textit{A.} The size can be eliminated by hand. At fixed shape $q$, substitute $\beta=q\alpha$:
\begin{equation}
E(\alpha,q)=\frac{A(q)}{\alpha^2}-\frac{2\Phi(q)}{\alpha},\qquad A(q)=\frac{2+\gamma/q^2}{3}.
\end{equation}
Setting $\partial E/\partial\alpha=-2A/\alpha^3+2\Phi/\alpha^2$ to zero gives $\alpha=A/\Phi$. The second derivative there is $6A/\alpha^4-4\Phi/\alpha^3=2A/\alpha^4>0$, so this is a minimum. Its energy is
\begin{equation}
E=\frac{\Phi^2}{A}-\frac{2\Phi^2}{A}=-\frac{\Phi^2}{A}.
\end{equation}
The two terms are $T$ and $V$, so $T=-V/2$. The binding energy $E_b=-E$ is
\begin{equation}
\frac{E_b}{R^*}=\max_{0<q\le1}B(q),\qquad B(q)=\frac{3\Phi(q)^2}{2+\gamma/q^2}. \label{eq:result}
\end{equation}

To find the shape, set the derivative of $\ln B$ to zero, which means $2\Phi'/\Phi=A'/A$. Differentiating the two functions gives
\begin{align}
\Phi'&=-\frac1{1-q^2}+\frac{q\arccos q}{(1-q^2)^{3/2}}=\frac{q\Phi-1}{1-q^2},\\
\frac{A'}A&=\frac{-2\gamma/q^3}{2+\gamma/q^2}=-\frac{2\gamma}{q(2q^2+\gamma)}.
\end{align}
Dividing by $-2$ yields
\begin{equation}
\frac{1-q\Phi}{(1-q^2)\Phi}=\frac{\gamma}{q(2q^2+\gamma)}. \label{eq:shape}
\end{equation}

\textit{Q.} How do I know that the best shape is not simply a sphere?

\textit{A.} Look at the slope at $q=1$. For small $\theta$, $\Phi\simeq1+\theta^2/6$ and $1-q\simeq\theta^2/2$, so $\Phi\simeq1+(1-q)/3$ and $\Phi'(1)=-1/3$. Therefore
\begin{equation}
\left.\frac{d\ln B}{dq}\right|_{q=1}=-\frac23+\frac{2\gamma}{2+\gamma}=\frac{4(\gamma-1)}{3(2+\gamma)} .
\end{equation}
This is negative for $\gamma<1$, so flattening the sphere raises the binding. As $q\to0$ at fixed $\gamma$, $B\to0$, because squeezing against a finite mass costs too much. The maximum lies in between.

\section{Silicon numbers}

\textit{Q.} Then put in silicon.

\textit{A.} Rough typical values are $m_t=0.19\,m_0$, $m_l=0.92\,m_0$ and $\varepsilon=11.7$. They give $\gamma=0.2065$, $R^*=18.88$ meV and $a^*=3.259$ nm. The search over shape gives $q=0.5733$, where $\Phi=1.1720$. Both sides of Eq.~\eqref{eq:shape} are then 0.417. The remaining arithmetic is
\begin{align}
A&=\frac{2+0.2065/0.5733^2}{3}=0.8761,\\
\frac{E_b}{R^*}&=\frac{1.1720^2}{0.8761}=1.568,\\
E_b&=1.568\times18.88\ \mathrm{meV}=29.6\ \mathrm{meV}.
\end{align}
In SI units this is $4.74\times10^{-21}$ J. The radii are
\begin{equation}
a=\frac{0.8761}{1.1720}\times3.259\ \mathrm{nm}=2.44\ \mathrm{nm},\qquad b=0.5733\,a=1.40\ \mathrm{nm}.
\end{equation}
The kinetic energy is 29.6 meV and the potential energy $-59.2$ meV, as the relation $T=-V/2$ requires.

As a test of the algebra, the energy was also computed by direct quadrature of the trial function and its gradients, then minimized over both radii from the start $\alpha=1$, $\beta=0.7$. The minimum agrees with Eq.~\eqref{eq:result} within $10^{-6}R^*$.

\textit{Q.} How much of the 29.6 meV comes from the flattening?

\textit{A.} Keep the masses and $\varepsilon$ fixed and force $q=1$. Then
\begin{equation}
E_b=\frac{3R^*}{2+\gamma}=\frac{\mathrm{Ry}}{\varepsilon^2}\,\frac{m_{\rm s}}{m_0},\qquad
\frac1{m_{\rm s}}=\frac13\left(\frac2{m_t}+\frac1{m_l}\right).
\end{equation}
A spherical orbit thus sees the average inverse mass, with $m_{\rm s}=0.258\,m_0$, and is bound by 25.7 meV. Letting the orbit flatten adds 3.9 meV.

\section{How good is the trial function?}

\textit{Q.} A variational number could be far from the true one.

\textit{A.} Its direction of error is known. Expanded in eigenstates of $H$, the mean energy is a weighted average of eigenvalues, none below the ground level. So 29.6 meV is a lower bound on the binding in this single-valley model.

To size the shortfall, I diagonalized the same $H$ in 52 Gaussians $e^{-\lambda\rho^2-\mu z^2}$, where $\rho^2=x^2+y^2$. There are 13 values of $\lambda$, starting at $0.03/a^{*2}$ and growing by factors of 2.5, each with $\mu/\lambda=1,2,4,8$. At $\gamma=1$ this basis gives 0.999998 $R^*$, against the known value $R^*$. For silicon it gives 1.5700 $R^*$, or 29.65 meV. The two-parameter function misses 0.14\% of that binding. The Gaussian result is itself variational, but a coarser set (10 values of $\lambda$ from the same start, factor 3, $\mu/\lambda=1,3,9$) changes it by less than $10^{-3}R^*$.

\textit{Q.} Does the function stay that good for any mass ratio?

\textit{A.} No. At $\gamma=1$, Eq.~\eqref{eq:shape} is met at $q=1$, since both sides tend to $1/3$. Then $\alpha=\beta=1$ and the trial function is the exact hydrogen state.

The opposite limit is $\gamma\to0$, an infinitely heavy longitudinal mass at fixed $m_t$. Choose $q=\gamma^{1/3}$, so that both $q$ and $\gamma/q^2$ vanish. Then $\Phi\to\pi/2$, $A\to2/3$, and
\begin{equation}
\frac{E_b}{R^*}\to\frac{3\pi^2}{8}=3.701 .
\end{equation}
No shape does better, because $\Phi<\pi/2$ and $A>2/3$ whenever $q,\gamma>0$.

The true limit is 4. Since $1/r\le1/\rho$, the energy cannot lie below that of the planar problem $-\nabla_\rho^2-2/\rho$. Its ground state is $e^{-2\rho}$: the Laplacian gives $(4-2/\rho)e^{-2\rho}$, so the energy is $-4$. A product of $e^{-2\rho}$ with a narrow function of $z$ approaches this value, because its longitudinal kinetic energy vanishes with $\gamma$. The ellipsoidal function cannot factor in this way, and it loses about 7\% of the binding. Silicon lies far enough from this limit for the loss to be small.

\section{The real donor}

\textit{Q.} Phosphorus in silicon is bound by roughly 45 meV. Your excellent solution is off by 15.

\textit{A.} It solves Eq.~\eqref{eq:env} well, but that equation contains nothing about phosphorus. It gives every singly charged donor the same energy, whereas real donors differ. The failing assumption is a slow, fully screened potential near the core.

Two rough estimates show why the centre matters. First, consider Coulomb coupling between valleys separated by $\mathbf Q$. At large $Q$ the singularity $1/r$ dominates the Fourier integral, so with Bloch factors set to one
\begin{equation}
\Delta(Q)\simeq\frac{e^2}{4\pi\varepsilon_0\varepsilon}\,\frac{4\pi F(0)^2}{Q^2},\qquad F(0)^2=\frac1{\pi a^2b}=0.0384\ \mathrm{nm}^{-3}.
\end{equation}
Each valley has one opposite partner with $Q=2k_0$ and four perpendicular ones with $Q=\sqrt2k_0$. The equal-weight combination is lowered by $\Delta(2k_0)+4\Delta(\sqrt2k_0)$. With the lattice constant 0.543 nm and the minimum at 0.85 of the way to X, $k_0=9.84$ nm$^{-1}$. With Bloch factors set to one, the lowering is 1.4 meV with full screening and 16 meV with none. The actual factors in silicon are well below one and can reduce it strongly. For opposite valleys the contact formula gives 0.89 of the full integral.

Second, let screening fail within a chosen length $\ell=0.118$ nm, half a bond. To first order, the extra potential energy $-(e^2/4\pi\varepsilon_0)(1-1/\varepsilon)e^{-r/\ell}/r$ lowers a single valley by the magnitude of its mean value. Because $\ell$ is much shorter than $a$ and $b$, replace $F^2$ by its central value $F(0)^2$ and use $\int e^{-r/\ell}r^{-1}d^3r=4\pi\ell^2$. This overestimates the mean by about a quarter, since $F^2$ falls away from the centre, and gives
\begin{equation}
\frac{e^2}{4\pi\varepsilon_0}\left(1-\frac1\varepsilon\right)4\pi\ell^2F(0)^2=8.8\ \mathrm{meV}.
\end{equation}
This is only a first-order mean. The core potential is too strong for first order to give the actual lowering, and at half a bond length the envelope equation itself is unreliable. The two estimates also assume different screening and should not be added. Neither predicts the missing 15 meV; they show only that the level depends on how the core is treated.

\textit{Q.} What else would move the number in a device?

\textit{A.} Changing $\varepsilon$ to 11.4 at fixed masses raises the result to 31.2 meV, since $E_b\propto\varepsilon^{-2}$. The rms longitudinal wavevector of the envelope, $1/(\sqrt3\,b)=0.41$ nm$^{-1}$, is about a quarter of the 1.74 nm$^{-1}$ from the minimum to X. The parabolic band is therefore an approximation whose energy error is not computed here.

The field scale $E_b/(ea)$ is 0.12 MV/cm. It is the field whose potential drop across $a$ equals the binding, not an ionization threshold: the Coulomb barrier falls to the level at a lower field. Strong inversion in a transistor channel can reach several tenths of a MV/cm, roughly, so a donor there is not the isolated bulk centre assumed here. Orbits begin to merge near the density $n$ at which $n^{1/3}(a^2b)^{1/3}\approx0.25$, a rough criterion that gives $2\times10^{18}$ cm$^{-3}$. Source and drain regions, doped to around $10^{20}$ cm$^{-3}$, lie far above it, and a separate 30 meV donor level has no meaning there. At 300 K the thermal energy, 25.9 meV, is comparable with the binding. The numerical output collects these values.

\section*{Computed values}
\begin{verbatim}
transverse mass m_t = 0.19 m0
longitudinal mass m_l = 0.92 m0
mass ratio gamma = 0.2065
dielectric constant = 11.7
lattice constant = 0.543 nm
valley position k0/k_X = 0.85
effective Rydberg R* = 18.884 meV
effective Bohr radius a* = 3.259 nm
optimal ratio q = b/a = 0.5733
Phi(q) = 1.1720
A(q) = 0.8761
binding / R* = 1.5678
transverse radius a = 2.436 nm
longitudinal radius b = 1.397 nm
kinetic energy T = 29.61 meV
potential energy V = -59.21 meV
variational binding energy = 29.61 meV
same in joule = 4.744e-21 J
mass of spherical trial = 0.2583 m0
spherical-trial binding = 25.68 meV
Gaussian-basis binding / R* = 1.5700
Gaussian-basis binding = 29.65 meV
binding missed by trial = 0.14 %
Gaussian basis, gamma=1, binding / R* = 0.999998
trial binding / R* at gamma=1e-10 = 3.6981
flat limit 3 pi^2/8 = 3.7011
binding with eps = 11.4: 31.19 meV
chain, wide well: envelope error = 0.054 %
chain, wide well: splitting/binding = 0.0e+00
chain, narrow well: splitting/binding = 0.572
density at donor F(0)^2 = 0.0384 nm^-3
valley wavenumber k0 = 9.84 nm^-1
contact/full coupling, opposite valleys = 0.892
singlet lowering, full screening = 1.38 meV
singlet lowering, no screening = 16.2 meV
core screening length (half bond) = 0.118 nm
one-valley core lowering = 8.8 meV
rms envelope k_z = 0.413 nm^-1
distance from k0 to X = 1.736 nm^-1
thermal energy at 300 K = 25.85 meV
field scale E_b/(e a) = 0.122 MV/cm
rough orbit-merging density = 1.9e+18 cm^-3
\end{verbatim}
